# Why Hydrogen Content Shifts Second-Order but Not First-Order Desorption Peaks: test program

```python
"""
Thermal desorption of hydrogen from a thin film during a linear heating ramp.

Result under test: if atoms leave independently (loss = k1*c), the peak
temperature does not depend on the initial concentration c0. If atoms leave by
meeting in pairs (loss = k2*c^2), the peak temperature Tp obeys
    1/c0 = 2*K'/a - K,
and it falls strictly as c0 rises.

Symbols: k = A*exp(-E/(kB*T)); beta = heating rate; K = integral of k/beta dT
from the start of the ramp; K' = k/beta; a = E/(kB*T^2).
Internal units: nm, s, K, eV. 1 atom/nm^3 = 1e21 atoms/cm^3.
All material parameters are rough model values for an amorphous HfO2 film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import exp1

KB = const.k / const.e            # eV/K
BETA = 0.5                        # K/s
T_START, T_END, T_STEP = 300.0, 800.0, 0.5
TEMPS = np.linspace(T_START, T_END, int(round((T_END - T_START) / T_STEP)) + 1)
ATTEMPT = 1e13                    # 1/s
E_FIRST, E_SECOND = 1.8, 1.4      # eV
SITE = 0.3                        # nm, surface site spacing
THICK = 20.0                      # nm
W_PREF = ATTEMPT * SITE**4        # nm^4/s, H2 flux = w*c^2
A_SECOND = 2 * W_PREF / THICK     # nm^3/s, atom loss = k2*c^2
CONTENTS = [0.1, 0.3, 1.0]        # atoms/nm^3
D_PREF, E_DIFF = 1e11, 0.9        # nm^2/s (1e-3 cm^2/s), eV


def arrhenius(pref, energy, temp):
    return pref * np.exp(-energy / (KB * temp))


def thermal_clock(pref, energy, temp):
    """K(T) in closed form through the exponential integral."""
    def primitive(t):
        eps = energy / (KB * t)
        return t * np.exp(-eps) - energy / KB * exp1(eps)
    return pref / BETA * (primitive(temp) - primitive(T_START))


def locate_peak(rate):
    """Maximum of a sampled curve, refined by a parabola in log(rate)."""
    i = int(np.argmax(rate))
    assert 0 < i < len(rate) - 1
    left, mid, right = np.log(rate[i - 1:i + 2])
    return TEMPS[i] + 0.5 * T_STEP * (left - right) / (left - 2 * mid + right)


def integrate_ramp(rate_per_atom, c0):
    """Numerical solution of dc/dt = -c*rate_per_atom(T, c)."""
    sol = solve_ivp(lambda t, y: -rate_per_atom(t, np.exp(y)) / BETA,
                    (T_START, T_END), [np.log(c0)], t_eval=TEMPS,
                    method="LSODA", rtol=1e-9, atol=1e-10, max_step=5.0)
    assert sol.success
    conc = np.exp(sol.y[0])
    return conc, conc * rate_per_atom(TEMPS, conc)


def single_rate(temp, conc):
    return arrhenius(ATTEMPT, E_FIRST, temp)


def pair_rate(temp, conc):
    return arrhenius(A_SECOND, E_SECOND, temp) * conc


def first_order_peak():
    return brentq(lambda t: E_FIRST / (KB * t**2)
                  - arrhenius(ATTEMPT, E_FIRST, t) / BETA, 350, 1000)


def inverse_content(temp, pref=A_SECOND):
    """G(T) = 2K'/a - K, equal to 1/c0 at the second-order peak."""
    k_prime = arrhenius(pref, E_SECOND, temp) / BETA
    return (2 * k_prime * KB * temp**2 / E_SECOND
            - thermal_clock(pref, E_SECOND, temp))


def second_order_peak(c0, pref=A_SECOND):
    return brentq(lambda t: inverse_content(t, pref) - 1 / c0, 350, 1000)


def film_peak(c0, thick, e_diff, e_recomb, cells=30):
    """Diffusion through the film, recombination at one face, other face shut."""
    h = thick / cells

    def surface_loss(temp, c_cell):
        w = arrhenius(W_PREF, e_recomb, temp)
        g = 2 * arrhenius(D_PREF, e_diff, temp) / h
        c_cell = np.maximum(c_cell, 0.0)
        c_face = 2 * g * c_cell / (g + np.sqrt(g * g + 8 * w * g * c_cell))
        return 2 * w * c_face**2

    def rhs(temp, c):
        flux = np.zeros(cells + 1)      # positive towards larger index
        flux[0] = -surface_loss(temp, c[0])
        flux[1:-1] = -arrhenius(D_PREF, e_diff, temp) * np.diff(c) / h
        return -np.diff(flux) / h / BETA

    sol = solve_ivp(rhs, (T_START, T_END), np.full(cells, c0), t_eval=TEMPS,
                    method="LSODA", rtol=1e-7, atol=1e-11, max_step=5.0,
                    lband=1, uband=1)
    assert sol.success
    return locate_peak(surface_loss(TEMPS, sol.y[0]))


print(f"heating rate: {BETA} K/s; ramp start: {T_START:.0f} K")
print(f"film thickness: {THICK:.0f} nm; site spacing: {SITE} nm")
print(f"attempt frequency: {ATTEMPT:.0e} 1/s")
print(f"barriers first, second order: {E_FIRST}, {E_SECOND} eV")
print(f"second-order prefactor: {A_SECOND * 1e-21:.2e} cm^3/s")

# Event counting: mean time to lose half of n0 atoms, one unit of rate
# per atom (singles) or per pair (pairs).
for n0 in (400, 4000):
    t_single = sum(1 / n for n in range(n0 // 2 + 1, n0 + 1))
    t_pair = sum(2 / (n * (n - 1)) for n in range(n0 // 2 + 2, n0 + 1, 2))
    assert abs(t_single / np.log(2) - 1) < 0.02
    assert abs(t_pair * n0 - 1) < 0.02   # finite-number correction ~ 1/n0
    print(f"half-loss time, {n0} atoms: singles {t_single:.4f},"
          f" pairs {t_pair:.3e} (1/rate)")

# The closed form of K against direct quadrature.
k_quad = quad(lambda t: arrhenius(A_SECOND, E_SECOND, t) / BETA,
              T_START, 650, epsabs=0, epsrel=1e-10, limit=200)[0]
assert abs(thermal_clock(A_SECOND, E_SECOND, 650.0) / k_quad - 1) < 1e-8

# First order: integrated curves against the peak condition a = K'.
tp_first = first_order_peak()
q_first = (E_FIRST / (KB * tp_first**2)
           * thermal_clock(ATTEMPT, E_FIRST, tp_first)
           / (arrhenius(ATTEMPT, E_FIRST, tp_first) / BETA))
for c0 in CONTENTS:
    conc, rate = integrate_ramp(single_rate, c0)
    tp = locate_peak(rate)
    left = np.interp(tp, TEMPS, conc) / c0
    assert abs(tp - tp_first) < 0.02
    assert abs(left - np.exp(-q_first)) < 1e-3
    print(f"first order, c0 = {c0 * 1e21:.0e} cm^-3: Tp = {tp:.2f} K,"
          f" left {left:.3f}")
print(f"first order, Tp from formula: {tp_first:.2f} K"
      f" = {tp_first - const.zero_Celsius:.1f} C")

# Second order: integrated curves against 1/c0 = 2K'/a - K.
second_peaks, second_rates = [], []
for c0 in CONTENTS:
    assert 1 / c0 > inverse_content(T_START)
    conc, rate = integrate_ramp(pair_rate, c0)
    tp = locate_peak(rate)
    tp_formula = second_order_peak(c0)
    k_prime = arrhenius(A_SECOND, E_SECOND, tp_formula) / BETA
    q = (E_SECOND / (KB * tp_formula**2)
         * thermal_clock(A_SECOND, E_SECOND, tp_formula) / k_prime)
    left = np.interp(tp, TEMPS, conc) / c0
    simple = brentq(lambda t: E_SECOND / (KB * t**2)
                    - c0 * arrhenius(A_SECOND, E_SECOND, t) / BETA, 350, 1000)
    assert abs(tp - tp_formula) < 0.02
    assert abs(left - (1 - q / 2)) < 1e-3
    assert abs(simple - tp_formula) < 4.0    # expected size 2*kB^2*T^3/E^2
    second_peaks.append(tp)
    second_rates.append(rate)
    print(f"second order, c0 = {c0 * 1e21:.0e} cm^-3: Tp = {tp:.2f} K"
          f" = {tp - const.zero_Celsius:.1f} C")
    print(f"  formula {tp_formula:.2f} K; half-left estimate {simple:.2f} K;"
          f" left {left:.3f}")
assert second_peaks[0] > second_peaks[1] > second_peaks[2]
shift_second = second_peaks[2] - second_peaks[0]
print(f"second-order shift over the decade: {shift_second:.1f} K")

# Slope of Tp with content, by finite differences of integrated curves.
c_mid, dlog = 0.3, 0.1
tp_up = locate_peak(integrate_ramp(pair_rate, c_mid * np.exp(dlog))[1])
tp_down = locate_peak(integrate_ramp(pair_rate, c_mid * np.exp(-dlog))[1])
slope_num = (tp_up - tp_down) / (2 * dlog)
tp_mid = second_order_peak(c_mid)
eps_mid = E_SECOND / (KB * tp_mid)
slope_formula = -BETA / (c_mid * arrhenius(A_SECOND, E_SECOND, tp_mid)
                         * (1 + 4 / eps_mid))
assert abs(slope_num / slope_formula - 1) < 0.005
print(f"at c0 = 3e20 cm^-3: E/(kB Tp) = {eps_mid:.2f}")
print(f"dTp/dln c0: numerical {slope_num:.2f} K, formula {slope_formula:.2f} K,"
      f" -kB Tp^2/E {-tp_mid / eps_mid:.2f} K")

# Edges of the second-order curves for a tenfold change in content.
edge_ratio = second_rates[2] / second_rates[0]
lead = edge_ratio[int(round((500 - T_START) / T_STEP))]
trail = edge_ratio[int(round((780 - T_START) / T_STEP))]
assert 97 < lead < 100.1 and 1.0 < trail < 1.1
print(f"second-order rate ratio, high/low content: {lead:.1f} at 500 K,"
      f" {trail:.3f} at 780 K")

# Finite diffusion speed, and the effect of thickness.
film_low = film_peak(0.1, THICK, E_DIFF, E_SECOND)
film_high = film_peak(1.0, THICK, E_DIFF, E_SECOND)
assert abs(film_low - second_peaks[0]) < 0.5
assert abs(film_high - second_peaks[2]) < 0.5
diff_high = arrhenius(D_PREF, E_DIFF, film_high)
window = KB * film_high**2 / E_SECOND
print(f"diffusion: D0 = {D_PREF * 1e-14:.0e} cm^2/s, barrier {E_DIFF} eV")
print(f"at 1e21 cm^-3 peak: d^2/D = {THICK**2 / diff_high:.3f} s,"
      f" release time kB Tp^2/(E beta) = {window / BETA:.1f} s")
print(f"Tp with diffusion, 1e20 and 1e21 cm^-3: {film_low:.2f},"
      f" {film_high:.2f} K")
film_thick = film_peak(1.0, 2 * THICK, E_DIFF, E_SECOND)
assert abs(film_thick - second_order_peak(1.0, A_SECOND / 2)) < 0.5
assert film_thick > film_high + 5
print(f"film of {2 * THICK:.0f} nm, 1e21 cm^-3: Tp = {film_thick:.2f} K")

# Slow diffusion ahead of fast pairing: H2 leaves, yet Tp ignores content.
E_SLOW, E_FAST = 1.3, 0.7
slow_low = film_peak(0.1, THICK, E_SLOW, E_FAST)
slow_high = film_peak(1.0, THICK, E_SLOW, E_FAST)
assert abs(slow_low - slow_high) < 1.0
print(f"diffusion-limited ({E_SLOW} eV; pairing {E_FAST} eV):"
      f" Tp = {slow_low:.2f}, {slow_high:.2f} K")

# First-order release from unequal traps filled from the deepest upward.
SPREAD, TRAPS = 0.05, 2.0         # eV, traps/nm^3
energies = np.linspace(E_FIRST + 5 * SPREAD, E_FIRST - 5 * SPREAD, 1001)
density = np.exp(-0.5 * ((energies - E_FIRST) / SPREAD)**2)
density *= TRAPS / density.sum()
filled_before = np.cumsum(density) - density
trap_loss = (arrhenius(ATTEMPT, energies[:, None], TEMPS)
             * np.exp(-thermal_clock(ATTEMPT, energies[:, None], TEMPS)))
trap_peaks = []
for c0 in (0.1, 1.0):
    occupied = np.clip(c0 - filled_before, 0, density)
    trap_peaks.append(locate_peak(occupied @ trap_loss))
assert trap_peaks[0] > trap_peaks[1] + 5
print(f"trap spread {SPREAD} eV, {TRAPS * 1e21:.0e} traps/cm^3, deepest first:")
print(f"  first-order Tp, 1e20 and 1e21 cm^-3: {trap_peaks[0]:.1f},"
      f" {trap_peaks[1]:.1f} K")

# Repulsion: the first-order barrier drops in proportion to H/Hf.
MASS_DENSITY, MOLAR_MASS, REPULSION = 9.0, 178.49 + 2 * 15.999, 0.5
hf_density = MASS_DENSITY / MOLAR_MASS * const.N_A * 1e-21   # 1/nm^3


def crowded_rate(temp, conc):
    return arrhenius(ATTEMPT, E_FIRST - REPULSION * conc / hf_density, temp)


crowded = [locate_peak(integrate_ramp(crowded_rate, c)[1]) for c in (0.1, 1.0)]
assert crowded[1] < crowded[0]
assert abs(crowded[1] - crowded[0]) < abs(shift_second)
print(f"HfO2 density {MASS_DENSITY} g/cm^3: H/Hf at 1e21 cm^-3"
      f" = {1 / hf_density:.4f}")
print(f"repulsion {REPULSION} eV per unit H/Hf: first-order shift"
      f" {crowded[1] - crowded[0]:.2f} K over the decade")

# H2 that strikes the film again before it is pumped away.
AREA, PUMP, STICK, T_GAS = 1.0, 100.0, 0.01, 300.0   # cm^2, L/s, -, K
speed = np.sqrt(8 * const.k * T_GAS / (np.pi * 2.016 * const.atomic_mass))
returned = STICK * AREA * speed * 100 / 4 / (PUMP * 1000)
print(f"H2 return: area {AREA} cm^2, pump {PUMP:.0f} L/s, sticking {STICK},"
      f" gas {T_GAS:.0f} K")
print(f"  returned fraction {returned:.4f}, Tp raised by about"
      f" {window * returned:.2f} K")

print("every check passed")
```

Output:

```
heating rate: 0.5 K/s; ramp start: 300 K
film thickness: 20 nm; site spacing: 0.3 nm
attempt frequency: 1e+13 1/s
barriers first, second order: 1.8, 1.4 eV
second-order prefactor: 8.10e-12 cm^3/s
half-loss time, 400 atoms: singles 0.6919, pairs 2.491e-03 (1/rate)
half-loss time, 4000 atoms: singles 0.6930, pairs 2.499e-04 (1/rate)
first order, c0 = 1e+20 cm^-3: Tp = 622.64 K, left 0.389
first order, c0 = 3e+20 cm^-3: Tp = 622.64 K, left 0.389
first order, c0 = 1e+21 cm^-3: Tp = 622.64 K, left 0.389
first order, Tp from formula: 622.64 K = 349.5 C
second order, c0 = 1e+20 cm^-3: Tp = 661.26 K = 388.1 C
  formula 661.26 K; half-left estimate 663.02 K; left 0.536
second order, c0 = 3e+20 cm^-3: Tp = 635.02 K = 361.9 C
  formula 635.02 K; half-left estimate 636.59 K; left 0.535
second order, c0 = 1e+21 cm^-3: Tp = 608.48 K = 335.3 C
  formula 608.48 K; half-left estimate 609.87 K; left 0.534
second-order shift over the decade: -52.8 K
at c0 = 3e20 cm^-3: E/(kB Tp) = 25.58
dTp/dln c0: numerical -22.97 K, formula -22.97 K, -kB Tp^2/E -24.82 K
second-order rate ratio, high/low content: 99.7 at 500 K, 1.036 at 780 K
diffusion: D0 = 1e-03 cm^2/s, barrier 0.9 eV
at 1e21 cm^-3 peak: d^2/D = 0.114 s, release time kB Tp^2/(E beta) = 45.6 s
Tp with diffusion, 1e20 and 1e21 cm^-3: 661.27, 608.50 K
film of 40 nm, 1e21 cm^-3: Tp = 623.55 K
diffusion-limited (1.3 eV; pairing 0.7 eV): Tp = 623.74, 623.71 K
trap spread 0.05 eV, 2e+21 traps/cm^3, deepest first:
  first-order Tp, 1e20 and 1e21 cm^-3: 656.1, 633.1 K
HfO2 density 9.0 g/cm^3: H/Hf at 1e21 cm^-3 = 0.0388
repulsion 0.5 eV per unit H/Hf: first-order shift -4.53 K over the decade
H2 return: area 1.0 cm^2, pump 100 L/s, sticking 0.01, gas 300 K
  returned fraction 0.0044, Tp raised by about 0.10 K
every check passed
```
